# When the Bend Resistance of a Fourfold-Symmetric Ballistic Cross Is Negative

Two narrow wires cross in a high-mobility electron gas. A current enters through one arm and leaves through a neighbouring arm, so that it must turn a corner. The other two arms carry no net current and serve as voltage probes. In an ohmic conductor the probe beside the source would sit at the higher potential. In a ballistic cross, however, many carriers from the source run straight ahead, into the probe beside the drain, and can raise that probe's potential above the other's. The question is how much forward transmission is needed for this reversal when a magnetic field may also make left and right turns unequal.

## Setting and theorem

Number the leads 1, 2, 3, 4 counterclockwise: west, south, east, north. Let \(T_{ij}\), for \(i\ne j\), be the transmission probability from lead \(j\) into lead \(i\), summed over incoming and outgoing modes. The assumptions are as follows.

1. The junction and its leads are unchanged by a quarter turn. A uniform perpendicular magnetic field is allowed.
2. Each lead is fed by a reservoir in equilibrium, and the response is linear in the voltages.
3. Carriers scatter elastically between the reservoirs. Spin contributes a factor 2, with Zeeman splitting neglected.

A carrier coming from the west travels east, so its left is north and its right is south. In general, a left turn leads from \(i\) to \(i-1\) and a right turn from \(i\) to \(i+1\), with labels taken cyclically. Symmetry leaves three numbers:

\[
\begin{aligned}
F&=T_{31}=T_{42}=T_{13}=T_{24},\\
L&=T_{41}=T_{12}=T_{23}=T_{34},\\
R&=T_{21}=T_{32}=T_{43}=T_{14}.
\end{aligned}
\]

They are non-negative, and \(S=F+L+R\) is the total transmission out of a lead. Currents \(I_i\) are positive when they flow from lead \(i\) into the junction. The bend measurement has

\[
I_1=I,\quad I_2=-I,\quad I_3=I_4=0,\qquad R_B=\frac{V_4-V_3}{I}.
\]

Probe 4 is next to the source and probe 3 is next to the drain. Exchanging the voltage contacts would reverse the sign of \(R_B\).

**Theorem.** If \(L+R>0\), then

\[
R_B=\frac{h}{2e^2}\,
\frac{LR-F^2}{(L+R)\left[(F+L)^2+(F+R)^2\right]}. \tag{1}
\]

Hence \(R_B<0\) exactly when \(F^2>LR\). It is zero when \(F^2=LR\) and positive when \(F^2<LR\).

## Lemma 1: the current equations

*The lead currents obey*

\[
I_i=\frac{2e^2}{h}\Big[SV_i-\sum_{j\ne i}T_{ij}V_j\Big]. \tag{2}
\]

*Proof.* Let \(f_i(E)\) be the occupation in reservoir \(i\). Electrons leave lead \(i\) for the others at a rate proportional to \(Sf_i\), and arrive from lead \(j\) at a rate proportional to \(T_{ij}f_j\). Each mode carries \(dE/h\) electrons per unit time when occupied, for each spin. With electron charge \(-e\),

\[
I_i=-\frac{2e}{h}\int dE\,\Big[Sf_i-\sum_{j\ne i}T_{ij}f_j\Big].
\]

Write \(\mu_i=\mu-eV_i\), and let \(f\) be the equilibrium Fermi function at \(\mu\). To first order,

\[
f_i=f+\left(-\frac{df}{dE}\right)(-eV_i).
\]

The terms in \(f\) cancel, because \(\sum_{j\ne i}T_{ij}=F+L+R=S\). The two minus signs in the remaining term multiply to a plus, which gives (2). At finite temperature every transmission in (2) is the average \(\int dE\,(-df/dE)\,T_{ij}(E)\). At zero temperature it is the value at the Fermi energy. ∎

Equal voltages give no current. The four currents also sum to zero, because the transmissions out of any lead add to the same \(S\). We may therefore choose \(V_2=0\), and the equation for \(I_2\) follows from the other three.

## Lemma 2: the probe voltages

*If \(L+R>0\), then \(\Delta=S^2-LR\) is positive and*

\[
\frac{V_4}{V_1}=\frac{SL+RF}{\Delta},\qquad
\frac{V_3}{V_1}=\frac{SF+L^2}{\Delta}. \tag{3}
\]

*Proof.* Since \(S\ge L+R\),

\[
\Delta\ge (L+R)^2-LR=L^2+LR+R^2>0.
\]

The conditions \(I_4=0\) and \(I_3=0\), with \(V_2=0\), read

\[
SV_4-RV_3=LV_1,\qquad SV_3-LV_4=FV_1,
\]

because \(T_{43}=R\), \(T_{41}=L\), \(T_{34}=L\) and \(T_{31}=F\). Multiply the first equation by \(S\), the second by \(R\), and add. The terms in \(V_3\) cancel:

\[
(S^2-LR)V_4=(SL+RF)V_1.
\]

Multiply the first by \(L\), the second by \(S\), and add. Now the terms in \(V_4\) cancel:

\[
(S^2-LR)V_3=(L^2+SF)V_1.
\]

Division by \(\Delta\) gives (3). ∎

The difference of the two voltages has the numerator

\[
\begin{aligned}
SL+RF-SF-L^2&=L(S-L)-F(S-R)\\
&=L(F+R)-F(F+L)=LR-F^2,
\end{aligned}
\]

so that

\[
\frac{V_4-V_3}{V_1}=\frac{LR-F^2}{\Delta}. \tag{4}
\]

## Lemma 3: the source current

*With \(V_2=0\),*

\[
I=\frac{2e^2}{h}\frac{D}{\Delta}V_1,\qquad
D=(L+R)\left[(F+L)^2+(F+R)^2\right]. \tag{5}
\]

*Proof.* Equation (2) for lead 1, with \(T_{14}=R\) and \(T_{13}=F\), gives

\[
I=\frac{2e^2}{h}\left[SV_1-RV_4-FV_3\right].
\]

Insert (3) and place everything over \(\Delta\). The numerator is

\[
\begin{aligned}
D&=S(S^2-LR)-R(SL+RF)-F(SF+L^2)\\
&=S^3-2SLR-F(L^2+R^2)-SF^2.
\end{aligned}
\]

To factor it, set \(s=L+R\) and \(p=LR\). Then \(S=F+s\) and \(L^2+R^2=s^2-2p\), and

\[
\begin{aligned}
D={}&F^3+3F^2s+3Fs^2+s^3-2Fp-2sp\\
&-Fs^2+2Fp-F^3-F^2s\\
={}&2F^2s+2Fs^2+s^3-2sp\\
={}&s\left[2F^2+2Fs+s^2-2p\right].
\end{aligned}
\]

The bracket equals \(2F^2+2F(L+R)+L^2+R^2=(F+L)^2+(F+R)^2\), which proves (5). ∎

## Proof of the theorem

Divide (4) by (5). The factors \(V_1\) and \(\Delta\) cancel, leaving (1). If \(L+R>0\), at least one of \(L\) and \(R\) is positive, so at least one square in \(D\) is positive and \(D>0\). The sign of \(R_B\) is therefore the sign of \(LR-F^2\), in both directions of the implication. ∎

The condition \(L+R>0\) cannot be dropped. If both turns are closed and \(F>0\), the probe condition at lead 3 is \(FV_3=FV_1\). Then \(I_1\propto FV_1-FV_3=0\), and no current can be driven from 1 to 2. If \(F\) vanishes as well, all leads are isolated.

## What the sign means

**Competing paths.** The numerator has a simple origin that survives without the fourfold symmetry. Let \(S_i=\sum_{j\ne i}T_{ij}\). With \(V_2=0\) the probe conditions become

\[
S_4V_4-T_{43}V_3=T_{41}V_1,\qquad S_3V_3-T_{34}V_4=T_{31}V_1.
\]

Solving as before, with \(\Delta_g=S_3S_4-T_{34}T_{43}\), gives

\[
\begin{aligned}
\frac{V_4-V_3}{V_1}
&=\frac{T_{41}(S_3-T_{34})-T_{31}(S_4-T_{43})}{\Delta_g}\\
&=\frac{T_{41}T_{32}-T_{42}T_{31}}{\Delta_g}.
\end{aligned}\tag{6}
\]

The last step uses \(S_3-T_{34}=T_{31}+T_{32}\) and \(S_4-T_{43}=T_{41}+T_{42}\), after which \(T_{41}T_{31}\) cancels. The first product couples each probe to its neighbouring current contact. The second couples each probe to the opposite one. In the symmetric cross these products are \(LR\) and \(F^2\).

**No negative dissipation.** The power supplied is \(IV_1\), which is positive by (5). The bend voltage is measured between different contacts. It is also smaller in magnitude than \(V_1\), since

\[
\Delta-(F^2-LR)=S^2-F^2>0,\qquad
\Delta-(LR-F^2)=S^2-2LR+F^2>0.
\]

**Field reversal.** Reciprocity states \(T_{ij}(B)=T_{ji}(-B)\). Thus \(F(B)=F(-B)\), while \(L(B)=T_{41}(B)=T_{14}(-B)=R(-B)\). Formula (1) is unchanged when \(L\) and \(R\) are exchanged, so \(R_B\) is even in \(B\).

**Zero field.** Reciprocity now gives \(L=R\), and (1) reduces to

\[
R_B=\frac{h}{2e^2}\frac{L^2-F^2}{4L(F+L)^2}
=\frac{h}{2e^2}\frac{L-F}{4L(F+L)}. \tag{7}
\]

The criterion becomes \(F>L\): forward transmission must exceed transmission into one side arm, not into both together. When \(L\ll F\), (7) tends to \(-(h/2e^2)/(4L)\). Its magnitude grows as the turns close, because the current itself must turn.

**Ideal quantum Hall edges.** Suppose \(N\) edge channels all turn left, so \(L=N\) and \(F=R=0\). Then (3) gives \(V_4=V_3=V_1\), and \(R_B=0\). The two-terminal resistance is \((h/2e^2)\Delta/D=h/(2e^2N)\). This is the equality case of the theorem.

**Averages.** At finite temperature the criterion compares \(\langle F\rangle^2\) with \(\langle L\rangle\langle R\rangle\). At zero field, \(F>L\) at every energy guarantees the same inequality for the averages. In a field, \(F^2>LR\) at every energy is not enough. Two equally weighted energies with \((F,L,R)=(1.1,4,0.25)\) and \((1.1,0.25,4)\) both satisfy it, yet \(\langle F\rangle^2=1.21\) is less than \(\langle L\rangle\langle R\rangle=2.125^2\).

## The sharp cross with straight rays

At zero field a classical estimate shows why a cross can meet the criterion. Let the junction be a square of unit side. Rays enter its west side at height \(y\), uniformly distributed in \((0,1)\). The flux at angle \(\theta\) is proportional to \(\cos\theta\,d\theta=d(\sin\theta)\), so \(\sin\theta\) is uniform in \((-1,1)\).

A ray leaves through the north side if \(\tan\theta>u\), where \(u=1-y\), or equivalently \(\sin\theta>u/\sqrt{1+u^2}\). The fraction turning left is therefore

\[
f_L=\frac12\int_0^1\left(1-\frac{u}{\sqrt{1+u^2}}\right)du
=\frac12\left[1-(\sqrt2-1)\right]=1-\frac1{\sqrt2}.
\]

By reflection symmetry \(f_R=f_L\). No ray returns: specular walls in a straight lead preserve the velocity along that lead. Hence \(f_F=1-2f_L=\sqrt2-1\). Numerically \(f_F=0.414\) and \(f_L=0.293\), so forward transmission wins.

With \(N_c=k_FW/\pi\) modes in a lead of width \(W\), insert \(F=N_cf_F\) and \(L=N_cf_L\) in (7). Since \(f_F+f_L=1/\sqrt2\),

\[
R_B=\frac{h}{2e^2N_c}\,
\frac{2-3/\sqrt2}{4(1-1/\sqrt2)/\sqrt2}
=-\frac{h}{2e^2N_c}\,\frac{2-\sqrt2}{4}. \tag{8}
\]

## A quantum cross of GaAs type

Take hard walls, \(W=100\) nm, effective mass \(0.067\,m_e\), density \(3\times10^{11}\ \mathrm{cm^{-2}}\) and temperature 4.2 K. These are rough typical values for a narrow cross in a GaAs heterostructure. The two-dimensional density fixes the Fermi energy at 10.72 meV and the Fermi wavelength at 45.8 nm. This Fermi energy is held fixed when the field is changed.

The transmissions come from a lattice Green-function calculation. The effective-mass Hamiltonian is placed on a square mesh of spacing 5 nm, semi-infinite leads enter through their self-energies, and the field enters through hopping phases in the junction and all leads. The thermal average uses ten quadrature points.

At zero field four modes are open in each lead. The result is \(F=1.6744\), \(L=R=1.1122\), and hence \(S=3.8988\). The difference from four, 0.10, is reflection. The other quantities are

\[
F^2-LR=1.5669,\qquad \Delta=13.9635,\qquad D=34.5447.
\]

With \(h/2e^2=12906.4\ \Omega\),

\[
R_B=-12906.4\ \Omega\times\frac{1.5669}{34.5447}=-585\ \Omega.
\]

The probe voltages show the reversal directly: \(V_4/V_1=0.444\) and \(V_3/V_1=0.556\). The two-terminal resistance is 5217 Ω. At 10 nA the bend voltage is \(-5.9\ \mu\mathrm V\). These numbers belong to the 5 nm mesh. Matching wave modes without a mesh gives probe ratios 0.439 and 0.561, a two-terminal resistance of about 5280 Ω and a bend voltage of about \(-6.5\ \mu\mathrm V\).

The classical formula (8), with \(N_c=4.37\), gives \(-432\) Ω. Part of the difference is the smaller total transmission: keeping the classical fractions but replacing 4.37 by 3.90 gives about \(-485\) Ω. The rest comes from the fractions, which are \(F/S=0.429\) and \(L/S=0.285\) in the quantum calculation.

With the field pointing towards a viewer who sees the leads numbered counterclockwise, electrons turn left. The table gives ten-point averages at 4.2 K on the 5 nm mesh. Using 33 energies instead moves the listed resistances by up to about 7 Ω. The mesh matters more: with 33 energies, refining from 5 to 2.5 nm moves \(R_B\) from \(-461\) to \(-489\) Ω at 0.4 T, from \(-473\) to \(-496\) Ω at 0.6 T and from \(-416\) to \(-399\) Ω at 0.9 T.

| \(B\) (T) | \(F\) | \(L\) | \(R\) | \(R_B\) (Ω) |
|---:|---:|---:|---:|---:|
| 0.0 | 1.674 | 1.112 | 1.112 | −585 |
| 0.4 | 1.539 | 1.596 | 0.718 | −457 |
| 0.6 | 1.490 | 1.858 | 0.497 | −469 |
| 0.9 | 1.327 | 2.213 | 0.256 | −415 |
| 1.2 | 0.904 | 2.525 | 0.163 | −151 |
| 1.6 | 0.313 | 2.582 | 0.138 | +143 |
| 3.0 | 0.000 | 2.000 | 0.000 | 0 |

At 0.9 T the left transmission exceeds the forward one, yet \(R_B\) is negative: \(F^2=1.76\) still exceeds \(LR=0.57\). Comparing \(F\) with \(L\) alone would give the wrong sign. Between 0.4 and 0.6 T, \(F^2\) falls from 2.37 to 2.22, but \(LR\) falls further, from 1.15 to 0.92, and the bend resistance becomes slightly more negative.

Between 1.2 and 1.6 T the sign changes. At 1.6 T, \(F^2=0.10\) is smaller than \(LR=0.36\). At 3 T the cyclotron radius is 30 nm, and two modes turn left with almost no other transmission. The ten thermal points miss a small contribution from a thermally excited third mode; with 33 energies \(L\) is 2.005 on this mesh. The cross is thus very close to the edge-channel limit found above.

## Accuracy and real crosses

The zero-field value is not known to the ohm. Doubling the number of thermal points changes it to \(-592\) Ω, and a 4 nm mesh with ten points gives \(-602\) Ω. If the mesh error scales as the square of the spacing, the two meshes extrapolate to

\[
-602-\frac{16}{25-16}(602-585)\approx-632\ \Omega.
\]

Convergence is slower than this: between 5 and 1.25 nm the error falls as roughly the 1.7 power of the spacing, and a power below two is expected with sharp re-entrant corners. The ten-point thermal average also leaves an error of 3 to 4 Ω. Matching the wave modes of the junction and leads directly, without a mesh, gives about \(-645\) Ω, so the 5 nm value is roughly nine percent too small in magnitude.

In a field the relative error can be much larger, especially near the sign change. With 33 thermal energies on both meshes, refining from 5 to 2.5 nm roughly halves the magnitude of \(R_B\) at 1.2 T, where the coarser mesh gives about \(-145\) Ω, but changes the value of about \(+147\) Ω at 1.6 T by only a few ohms. Both meshes place the sign change between these two fields, but they do not fix its position more closely. At zero field thermal averaging changes \(R_B\) by only a few percent: the zero-temperature value is \(-577\) Ω on the 5 nm mesh and about \(-623\) Ω without a mesh. Near the sign change it matters much more: at 1.2 T on the 2.5 nm mesh, \(R_B\) is about \(-129\) Ω at zero temperature and about \(-73\) Ω at 4.2 K.

A potential tilt of 1 meV from west to east across the junction breaks the fourfold symmetry. At zero field it changes \(R_B\) only to \(-587\) Ω, and all four rotated bend measurements agree. Their agreement follows from the remaining symmetry. Cramer's rule gives \(R_B\) as \(h/2e^2\) times the numerator in (6), divided by the determinant of the current equations with one lead grounded. That determinant is the same for every choice of grounded lead, because all rows and columns of the full matrix sum to zero. Reflection gives \(T_{21}=T_{41}\) and \(T_{23}=T_{43}\), while reciprocity gives \(T_{ij}=T_{ji}\). Each rotated numerator then equals \(T_{41}T_{32}-T_{42}T_{31}\). This tilt therefore says nothing about the spread that a less symmetric disturbance would cause.

Negative bend resistance is observed in narrow, high-mobility GaAs crosses at low temperature. For a rough mobility of \(10^6\ \mathrm{cm^2/Vs}\), the transport mean free path is 9 μm, and \(W\) is about 1% of it. Zeeman splitting at 3 T is 0.076 meV, against \(k_BT=0.362\) meV. The first-order expansion of the Fermi functions is justified when \(eV_1\ll k_BT\). The two energies are equal at 69 nA at zero field, so 10 nA is reasonably small.

Real confinement is less ideal: corners are rounded, depletion changes the conducting width, and the potential is not a hard wall. These effects are not computed here, but (7) shows how sensitive the result is. Raise \(F\) by ten percent at fixed \(S\), taking the increase equally from \(L\) and \(R\). Then \(F=1.842\), \(L=R=1.028\), and \(R_B\) moves from \(-585\) to about \(-890\) Ω, a change of roughly one half. The sign criterion needs only the stated symmetry and transport assumptions; the magnitude depends strongly on the shape of the junction.
